# Does a zero crossing test the universal repulsive tail? Two magnesium atoms: test program

```python
"""Zero crossing of universal screened repulsion plus London dispersion, Mg-Mg.

Result under test: V_U(r) - C6/r^6 has no zero when C6 > max(r^6 V_U).
Magnesium is such a case. With damped dispersion a zero returns, but its place
depends on the damping range b. Direct comparison with the Hartree-Fock (HF)
interaction shows that the universal tail is too weak between 0.30 and 0.40 nm.
Symbols: r separation (nm), V_U universal potential (eV), a screening length,
k decay constant of its slowest exponential, A its prefactor (eV nm),
C6 dispersion coefficient (eV nm^6), alpha polarizability volume.
The atomic response is computed in atomic units and then converted.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gammainc, lambertw
from pyscf import gto, scf, cc, ao2mo

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e9   # eV nm
Z = 12

# ---------- universal potential and its crossing with bare dispersion ----------
WEIGHTS = np.array([0.18175, 0.50986, 0.28022, 0.02817])
RATES = np.array([3.19980, 0.94229, 0.40290, 0.20162])
a = 0.8854 * BOHR / (2 * Z**0.23)
k = RATES[-1] / a
A = WEIGHTS[-1] * Z**2 * COULOMB


def universal(r):
    r = np.asarray(r, dtype=float)
    screening = np.exp(-np.multiply.outer(r, RATES) / a) @ WEIGHTS
    return Z**2 * COULOMB / r * screening


assert abs(WEIGHTS.sum() - 1) < 1e-4
grid = np.linspace(0.002, 2.0, 40000)
bound_full = np.max(grid**6 * universal(grid))
bound_tail = A * (5 / (math.e * k))**5
tail_numeric = np.max(A * grid**5 * np.exp(-k * grid))
assert abs(tail_numeric / bound_tail - 1) < 1e-5


def bare_crossing(c6):
    return brentq(lambda r: float(universal(r)) * r**6 - c6, 5 / k, 2.0,
                  xtol=1e-13)


def lambert_crossing(c6):
    return -(5 / k) * lambertw(-(k / 5) * (c6 / A)**0.2, -1).real


model_c6 = [0.04e-3, 0.08e-3]
model_roots = [bare_crossing(c) for c in model_c6]
model_lambert = [lambert_crossing(c) for c in model_c6]
for full_root, tail_root in zip(model_roots, model_lambert):
    assert abs(full_root - tail_root) < 1.5e-3
assert model_roots[0] > model_roots[1]
step = 0.01
slope_numeric = (bare_crossing(model_c6[0] * math.exp(step))
                 - bare_crossing(model_c6[0] * math.exp(-step))) / (2 * step)
slope_formula = -1 / (k - 5 / model_roots[0])
# the formula keeps only the slowest exponential, hence two percent
assert abs(slope_numeric / slope_formula - 1) < 0.02

# ---------- basis sets ----------
sp_shells = [s for s in gto.basis.load("def2-tzvpp", "Mg") if s[0] < 2]
for ang in (0, 1):
    smallest = min(row[0] for s in sp_shells if s[0] == ang for row in s[1:])
    sp_shells.append([ang, [smallest / 2.5, 1.0]])
atom_basis = sp_shells + [[2, [x, 1.0]] for x in (0.80, 0.30, 0.11, 0.04)]
atom_basis = atom_basis + [[3, [x, 1.0]] for x in (0.20, 0.07)]
pair_basis = sp_shells + [[2, [x, 1.0]] for x in (0.35, 0.12, 0.04)]

# ---------- free atom: full CI of two valence electrons, frozen core ----------
mol = gto.M(atom=[["Mg", (0, 0, 0)]], basis={"Mg": atom_basis}, verbose=0)
hf_atom = scf.RHF(mol)
hf_atom.chkfile = None
hf_atom.conv_tol = 1e-11
hf_atom.kernel()
assert hf_atom.converged
core, active = hf_atom.mo_coeff[:, :5], hf_atom.mo_coeff[:, 5:]
n = active.shape[1]
core_density = 2 * core @ core.T
coul, exch = hf_atom.get_jk(mol, core_density)
h_core = active.T @ (hf_atom.get_hcore() + coul - exch / 2) @ active
integrals_ao = mol.intor("int2e", aosym="s8")      # kept in memory
repulsion = ao2mo.kernel(integrals_ao, active, compact=False)
repulsion = repulsion.reshape(n, n, n, n)
P, Q = np.triu_indices(n)
norm = np.where(P == Q, 0.5, math.sqrt(0.5))
unit = np.eye(n)


def singlet_matrix(one, two=None):
    """Matrix of a one-body (plus two-body) operator over singlet pairs."""
    total = np.zeros((len(P), len(P)))
    for R, S in ((P, Q), (Q, P)):
        total += one[np.ix_(P, R)] * unit[np.ix_(Q, S)]
        total += unit[np.ix_(P, R)] * one[np.ix_(Q, S)]
        if two is not None:
            total += two[P[:, None], R[None, :], Q[:, None], S[None, :]]
    return 2 * norm[:, None] * norm[None, :] * total


H = singlet_matrix(h_core, repulsion)
levels, states = np.linalg.eigh(H)
ground = states[:, 0]
gaps = levels[1:] - levels[0]
dipole = singlet_matrix(active.T @ mol.intor("int1e_r")[2] @ active)
second = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
quad_ao = second[2, 2] - 0.5 * (second[0, 0] + second[1, 1])
quadrupole = singlet_matrix(active.T @ quad_ao @ active)
z2 = (ground @ dipole @ states[:, 1:])**2
q2 = (ground @ quadrupole @ states[:, 1:])**2
alpha_au = 2 * np.sum(z2 / gaps)
pair_gaps = gaps[:, None] + gaps[None, :]
c6_au = 6 * np.sum(np.outer(z2, z2) / pair_gaps)
c8_au = 30 * np.sum(np.outer(z2, q2) / pair_gaps)
ionization_au = np.linalg.eigvalsh(h_core)[0] - levels[0]

# CCSD is exact for two correlated electrons
ccsd_atom = cc.CCSD(hf_atom, frozen=5)
ccsd_atom.incore_complete = True
ccsd_atom.conv_tol = 1e-9
ccsd_atom.kernel()
assert abs(ccsd_atom.e_corr - (levels[0] - H[0, 0])) < 1e-6
# static polarizability from the energy in a finite field
field = 1e-3
e_field = eigh(H - field * dipole, eigvals_only=True, subset_by_index=[0, 0])[0]
alpha_field = 2 * (levels[0] - e_field) / field**2
assert abs(alpha_field / alpha_au - 1) < 5e-3


def alpha_imag(w, strength):
    return 2 * np.sum(gaps * strength / (gaps**2 + w**2))


def half_line(func):
    """Integral over 0..infinity by w = t/(1-t)."""
    return quad(lambda t: func(t / (1 - t)) / (1 - t)**2, 0, 1, limit=200)[0]


c6_quad = 3 / math.pi * half_line(lambda w: alpha_imag(w, z2)**2)
c8_quad = 15 / math.pi * half_line(
    lambda w: alpha_imag(w, z2) * alpha_imag(w, q2))
assert abs(c6_quad / c6_au - 1) < 1e-5
assert abs(c8_quad / c8_au - 1) < 1e-5

# two coupled model atoms with one threefold excited level each
main = int(np.argmax(z2))
single = np.diag([0.0] + [gaps[main]] * 3)
moments = np.zeros((3, 4, 4))
for axis in range(3):
    moments[axis, 0, axis + 1] = moments[axis, axis + 1, 0] = math.sqrt(z2[main])
far = 40.0
coupled = np.kron(single, np.eye(4)) + np.kron(np.eye(4), single)
for axis, factor in enumerate((1, 1, -2)):
    coupled += factor * np.kron(moments[axis], moments[axis]) / far**3
shift = np.linalg.eigvalsh(coupled)[0]
assert abs(-shift * far**6 / (6 * z2[main]**2 / (2 * gaps[main])) - 1) < 1e-3

to_c6 = HARTREE * BOHR**6
c6 = c6_au * to_c6
alpha = alpha_au * BOHR**3
ionization = ionization_au * HARTREE
c6_london = 0.75 * alpha**2 * ionization
assert c6 > bound_full and c6_london > bound_full
assert np.all(universal(grid) - c6 / grid**6 < 0)

# ---------- damped dispersion ----------


def damped(r, b):
    return gammainc(7, b * r) * c6 / r**6


x_test = 5.3
damping_sum = 1 - math.exp(-x_test) * sum(
    x_test**j / math.factorial(j) for j in range(7))
assert abs(damping_sum - gammainc(7, x_test)) < 1e-12
damping_rates = [15.0, 20.0, 25.0]
damped_roots = []
scan = np.linspace(0.03, 1.5, 3000)
for b in damping_rates:
    sign = np.sign(universal(scan) - damped(scan, b))
    change = np.nonzero(np.diff(sign))[0]
    assert len(change) == 1
    i = change[0]
    damped_roots.append(brentq(
        lambda r: float(universal(r)) - damped(r, b), scan[i], scan[i + 1]))
assert max(damped_roots) - min(damped_roots) > 0.08

# ---------- pair reference: counterpoise-corrected HF and CCSD(T) ----------


def correlation(mean_field, frozen, triples):
    solver = cc.CCSD(mean_field, frozen=frozen)
    solver.incore_complete = True
    solver.conv_tol = 1e-8
    integrals = solver.ao2mo()
    solver.kernel(eris=integrals)
    assert solver.converged
    return solver.e_corr + (solver.ccsd_t(eris=integrals) if triples else 0.0)


def interaction(r, correlated):
    """HF and correlation parts of the interaction energy in eV."""
    place = (0, 0, 10 * r)
    fields, shared = [], None
    for partner in ("Mg", "ghost-Mg"):
        system = gto.M(atom=[["Mg", (0, 0, 0)], [partner, place]],
                       basis={"Mg": pair_basis, "ghost-Mg": pair_basis},
                       verbose=0)
        mean_field = scf.RHF(system)
        mean_field.chkfile = None
        mean_field.conv_tol = 1e-11
        if shared is not None:
            mean_field._eri = shared      # same basis, same integrals
        mean_field.kernel()
        assert mean_field.converged
        shared = mean_field._eri
        fields.append(mean_field)
    hf_part = (fields[0].e_tot - 2 * fields[1].e_tot) * HARTREE
    if not correlated:
        return hf_part, None
    corr_part = correlation(fields[0], 10, True)
    corr_part -= 2 * correlation(fields[1], 5, False)
    return hf_part, corr_part * HARTREE


distances = [0.30, 0.35, 0.40]
reference = [interaction(r, True) for r in distances]
assert all(hf > 0 > corr for hf, corr in reference)
hf_fit = np.polyfit(distances, [math.log(v[0]) for v in reference], 2)
corr_fit = np.polyfit(distances, [math.log(-v[1]) for v in reference], 2)
sigma = brentq(lambda r: np.polyval(hf_fit, r) - np.polyval(corr_fit, r),
               0.28, 0.40)
hf_sigma = interaction(sigma, False)[0]
assert abs(hf_sigma / math.exp(np.polyval(hf_fit, sigma)) - 1) < 0.03
far_distances = [0.50, 0.65, 0.80]
far_hf = [interaction(r, False)[0] for r in far_distances]
for r, value in zip(distances + [sigma], [v[0] for v in reference] + [hf_sigma]):
    assert float(universal(r)) < value
assert min(damped_roots) < sigma < max(damped_roots)

# ---------- size of neglected effects and a hard collision ----------
c8_share = c8_au * BOHR**2 / (c6_au * sigma**2)
thermal = const.k * 300 / const.e
atomic_volume = 0.023                      # nm^3, rough value for the metal
density = 2 / (atomic_volume * 1e-27)
fermi = const.hbar**2 * (3 * math.pi**2 * density)**(2 / 3) / (2 * const.m_e)
screening_length = 1e9 * math.sqrt(
    2 * const.epsilon_0 * fermi / (3 * density * const.e**2))
collision = 100.0
closest = brentq(lambda r: float(universal(r)) - collision, 0.01, 0.3)
hard_share = damped(closest, 20.0) / collision
assert hard_share < 0.05

print(f"screening length a = {a:.5f} nm")
print(f"tail decay constant k = {k:.3f} 1/nm")
print(f"tail prefactor A = {A:.4f} eV nm")
print(f"peak position 5/k = {5 / k:.4f} nm")
print(f"C6 bound, slowest exponential = {bound_tail * 1e3:.4f} meV nm^6")
print(f"C6 bound, full universal = {bound_full * 1e3:.4f} meV nm^6")
for c, root, tail in zip(model_c6, model_roots, model_lambert):
    print(f"model C6 = {c * 1e3:.2f} meV nm^6: full crossing {root:.4f} nm, "
          f"Lambert {tail:.4f} nm")
print(f"dR/dlnC6 at first model: numeric {slope_numeric:.4f} nm, "
      f"formula {slope_formula:.4f} nm")
print(f"Mg polarizability volume = {alpha * 1e3:.3f} x 1e-3 nm^3")
print(f"Mg polarizability = {alpha_au:.2f} atomic units")
print(f"Mg ionization energy, valence CI = {ionization:.3f} eV")
print(f"Mg C6, sum over states = {c6_au:.1f} atomic units")
print(f"Mg C6, sum over states = {c6 * 1e3:.4f} meV nm^6")
print(f"Mg C6, London estimate = {c6_london * 1e3:.4f} meV nm^6")
print(f"C6 / full bound = {c6 / bound_full:.3f}")
print(f"London C6 / full bound = {c6_london / bound_full:.3f}")
for b, root in zip(damping_rates, damped_roots):
    print(f"damping b = {b:.0f} 1/nm: crossing = {root:.4f} nm")
for r, (hf, corr) in zip(distances, reference):
    print(f"r = {r:.2f} nm: HF {hf * 1e3:.2f}, correlation {corr * 1e3:.2f}, "
          f"total {(hf + corr) * 1e3:.2f} meV")
print(f"reference crossing, CCSD(T) = {sigma:.4f} nm")
print(f"HF repulsion at that crossing = {hf_sigma * 1e3:.2f} meV")
print(f"universal at that crossing = {float(universal(sigma)) * 1e3:.2f} meV")
print(f"universal/HF at that crossing = {float(universal(sigma)) / hf_sigma:.3f}")
for r, hf in zip(distances + far_distances, [v[0] for v in reference] + far_hf):
    v = float(universal(r))
    print(f"r = {r:.2f} nm: universal {v * 1e3:.4f} meV, HF {hf * 1e3:.4f} meV, "
          f"ratio {v / hf:.3f}")
print(f"bare C8 term / C6 term at reference crossing = {c8_share:.3f}")
print(f"thermal energy at 300 K = {thermal * 1e3:.2f} meV")
print(f"rough atomic volume of the metal = {atomic_volume:.3f} nm^3")
print(f"Thomas-Fermi length in the metal = {screening_length:.4f} nm")
print(f"head-on closest approach at {collision:.0f} eV = {closest:.4f} nm")
print(f"damped dispersion share there, b = 20 1/nm = {hard_share * 100:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
screening length a = 0.01323 nm
tail decay constant k = 15.242 1/nm
tail prefactor A = 5.8412 eV nm
peak position 5/k = 0.3280 nm
C6 bound, slowest exponential = 0.1495 meV nm^6
C6 bound, full universal = 0.1618 meV nm^6
model C6 = 0.04 meV nm^6: full crossing 0.6272 nm, Lambert 0.6271 nm
model C6 = 0.08 meV nm^6: full crossing 0.5212 nm, Lambert 0.5205 nm
dR/dlnC6 at first model: numeric -0.1373 nm, formula -0.1375 nm
Mg polarizability volume = 11.137 x 1e-3 nm^3
Mg polarizability = 75.16 atomic units
Mg ionization energy, valence CI = 7.519 eV
Mg C6, sum over states = 677.7 atomic units
Mg C6, sum over states = 0.4049 meV nm^6
Mg C6, London estimate = 0.6995 meV nm^6
C6 / full bound = 2.502
London C6 / full bound = 4.322
damping b = 15 1/nm: crossing = 0.3842 nm
damping b = 20 1/nm: crossing = 0.3019 nm
damping b = 25 1/nm: crossing = 0.2331 nm
r = 0.30 nm: HF 431.78, correlation -241.91, total 189.87 meV
r = 0.35 nm: HF 155.94, correlation -142.77, total 13.16 meV
r = 0.40 nm: HF 61.59, correlation -83.65, total -22.06 meV
reference crossing, CCSD(T) = 0.3602 nm
HF repulsion at that crossing = 128.29 meV
universal at that crossing = 69.73 meV
universal/HF at that crossing = 0.544
r = 0.30 nm: universal 222.0032 meV, HF 431.7762 meV, ratio 0.514
r = 0.35 nm: universal 84.3660 meV, HF 155.9388 meV, ratio 0.541
r = 0.40 nm: universal 33.6041 meV, HF 61.5867 meV, ratio 0.546
r = 0.50 nm: universal 5.7540 meV, HF 10.2444 meV, ratio 0.562
r = 0.65 nm: universal 0.4479 meV, HF 0.5238 meV, ratio 0.855
r = 0.80 nm: universal 0.0370 meV, HF 0.0187 meV, ratio 1.981
bare C8 term / C6 term at reference crossing = 1.489
thermal energy at 300 K = 25.85 meV
rough atomic volume of the metal = 0.023 nm^3
Thomas-Fermi length in the metal = 0.0551 nm
head-on closest approach at 100 eV = 0.0773 nm
damped dispersion share there, b = 20 1/nm = 2.09 %
done: every assertion held
```
